# Lubrication, van der Waals attraction and the contact of Brownian spheres: a program that tests the result

```python
"""Brownian coagulation of two equal spheres with lubrication.

Result under test: the Fuchs ratio
    W = 2 * integral of exp(V/kT) / (G(u) (2+u)^2) du
diverges like (1/4) ln(1/u_min) for hard spheres, because G -> 2u at contact,
and is finite when V -> -A/(12 u), the van der Waals attraction.
u: surface gap / radius; G: relative diffusivity / its value far apart;
V: pair energy; A: Hamaker constant; W: Smoluchowski rate / actual rate.
Energies inside functions are in units of kT, lengths in units of the radius,
except in the deterministic closing equations, which use SI units.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson, quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def resistance(u):
    """1/G from the interpolation formula for the relative mobility."""
    return (6*u**2 + 13*u + 2) / (6*u**2 + 4*u)


def no_potential(u):
    return 0.0*u


def hamaker(u, strength):
    """Unretarded van der Waals energy of two equal spheres, in kT."""
    s2 = (2 + u)**2
    q = u*(4 + u)
    return -strength/6*(2/q + 2/s2 + np.log(q/s2))


def fuchs(potential, u_min, resist=resistance):
    """Fuchs ratio by quadrature in ln u, with the far tail added."""
    x_max = 18.0
    x = np.linspace(np.log(u_min), x_max, 20001)
    u = np.exp(x)
    y = 2*resist(u)*np.exp(potential(u))*u/(2 + u)**2
    return simpson(y, x=x) + 2*np.exp(-x_max)


def hard_sphere_formula(u):
    return (9/8*np.log(3) - np.log(u)/4 - 9/8*np.log(3*u + 2)
            + 11/8*np.log(u + 2))


def stokes_resistance(gap, n_terms=150, n_points=400):
    """Drag / single-sphere drag for mirror-image motion of two spheres.

    Boundary collocation of the axisymmetric Stokes stream function.
    """
    d = 1 + gap/2
    theta = (np.arange(n_points) + 0.5)*np.pi/n_points
    sn, cs = np.sin(theta), np.cos(theta)
    n = np.arange(2, n_terms + 2)

    def modes(rho, z, drho, dz):
        r = np.hypot(rho, z)
        zeta = z/r
        p = np.polynomial.legendre.legvander(zeta, n_terms + 1)
        geg = (p[:, n - 2] - p[:, n])/(2*n - 1)
        dgeg = -p[:, n - 1]
        dr = (rho*drho + z*dz)/r
        dzeta = (dz - zeta*dr)/r
        values, slopes = [], []
        for power in (1 - n, 3 - n):
            rp = r[:, None]**power.astype(float)
            values.append(rp*geg)
            slopes.append(rp*(power*(dr/r)[:, None]*geg
                              + dgeg*dzeta[:, None]))
        return np.hstack(values), np.hstack(slopes)

    v1, s1 = modes(sn, cs, sn, cs)
    v2, s2 = modes(sn, -(2*d + cs), sn, -cs)
    weight = 1/sn[:, None]**2
    matrix = np.vstack([(v1 - v2)*weight, (s1 - s2)*weight])
    target = np.concatenate([np.full(n_points, 0.5), np.ones(n_points)])
    scale = np.linalg.norm(matrix, axis=0)
    coef = np.linalg.lstsq(matrix/scale, target, rcond=None)[0]/scale
    return coef[n_terms]/1.5


# --- hydrodynamics: Stokes solution against lubrication and interpolation
gaps = [0.01, 0.02, 0.1, 0.3, 1.0, 3.0, 10.0]
drag = {g: stokes_resistance(g) for g in gaps}
assert abs(stokes_resistance(0.01, 110, 300)/drag[0.01] - 1) < 1e-3
lub_coef = (drag[0.01] - drag[0.02])/(1/0.01 - 1/0.02)
# the next term in the gap is logarithmic and adds about one percent here
assert abs(lub_coef/0.5 - 1) < 0.03
errors = [abs(resistance(g)/drag[g] - 1) for g in gaps]
assert max(errors) < 0.05
far = 1/12.0
assert abs(1/drag[10.0] - (1 - 1.5*far + far**3)) < 1e-3

# --- hard spheres: closed form and logarithmic divergence
for g in (1e-8, 0.006, 0.5):
    assert abs(fuchs(no_potential, g) - hard_sphere_formula(g)) < 1e-6
hs_slope = (fuchs(no_potential, 1e-8)
            - fuchs(no_potential, 1e-6))/np.log(100)
assert abs(hs_slope - 0.25) < 1e-4

# --- hitting probability for diffusivity proportional to the gap
h_lo, h_hi, h_start, step = 1.0, 100.0, 10.0, 0.05
m = int(round((h_hi - h_lo)/step)) - 1
nodes = h_lo + step*np.arange(1, m + 1)
rate_up, rate_down = nodes + step/2, nodes - step/2
band = np.zeros((3, m))
band[0, 1:] = -rate_up[:-1]
band[1] = rate_up + rate_down
band[2, :-1] = -rate_down[1:]
source = np.zeros(m)
source[0] = rate_down[0]
prob = solve_banded((1, 1), band, source)
p_chain = prob[int(round((h_start - h_lo)/step)) - 1]
p_log = np.log(h_hi/h_start)/np.log(h_hi/h_lo)
assert abs(p_chain - p_log) < 1e-3

# planar Brownian motion: generator acting on functions of squared distance
X, Y, S, K = sp.symbols('X Y S K', real=True)
planar = sp.exp(K*(X**2 + Y**2))
lhs = sp.diff(planar, X, 2) + sp.diff(planar, Y, 2)
rhs = 4*sp.diff(S*sp.diff(sp.exp(K*S), S), S).subs(S, X**2 + Y**2)
assert sp.simplify(lhs - rhs) == 0

# --- van der Waals energy from the sum of inverse sixth powers
node, wt = np.polynomial.legendre.leggauss(24)
rad, wrad = (node + 1)/2, wt/2
q, nu = rad[:, None], node[None, :]
R = np.sqrt(9 + q**2 - 6*q*nu)
Rb = R[:, :, None, None]
rb, mu = rad[None, None, :, None], node[None, None, None, :]
kernel = 2*np.pi*rb**2/(Rb**2 + rb**2 - 2*Rb*rb*mu)**3
inner = np.einsum('abcd,c,d->ab', kernel, wrad, wt)
direct = -np.einsum('ab,a,b->', 2*np.pi*q**2*inner, wrad, wt)/np.pi**2
assert abs(direct/hamaker(1.0, 1.0) - 1) < 1e-5
assert abs(hamaker(1e-6, 1.0)*12e-6 + 1) < 1e-4

# --- weak attraction acts as a cutoff of the hard-sphere logarithm


def weak_formula(strength):
    cut = strength/12*np.exp(np.euler_gamma)
    return np.log(2/cut)/4 + 9/8*np.log(3)


weak_test = fuchs(lambda u: hamaker(u, 12e-5), 1e-12)
assert abs(weak_test - weak_formula(12e-5)) < 1e-3

# --- finite well: logarithm survives; logarithmic well: integral converges


def finite_well(u):
    return -3*np.exp(-u/0.1)


well_slope = (fuchs(finite_well, 1e-8)
              - fuchs(finite_well, 1e-6))/np.log(100)
assert abs(well_slope/(np.exp(-3)/4) - 1) < 1e-3
pw, u1, u2 = 0.2, 1e-12, 1e-26


def log_well(u):
    return -pw*np.log1p(1/u)


log_rest = fuchs(log_well, u2) - fuchs(log_well, u1)
assert abs(log_rest - (u1**pw - u2**pw)/(4*pw)) < 1e-5

# --- example: alumina slurry in water near its isoelectric point (SI units)
a, A_J, T, eta, phi = 50e-9, 40e-21, 298.15, 0.89e-3, 0.002
density, density_water = 3950.0, 997.0
kT = const.k*T
strength = A_J/kT
D0 = kT/(6*np.pi*eta*a)
D_rel = 2*D0
number = phi/(4/3*np.pi*a**3)
k_smol = 4*np.pi*(2*a)*D_rel


def vdw(u):
    return hamaker(u, strength)


W = fuchs(vdw, 1e-12)
W_no_lub = fuchs(vdw, 1e-12, lambda u: 1 + 0*u)
u_mol = 0.3e-9/a
W_cut = fuchs(vdw, u_mol)
assert abs(W/W_cut - 1) < 1e-6
half_time = 2*W/(k_smol*number)


# direct solution of the steady flux equation, absorbing at a small gap
def density_slope(u, n):
    du = 1e-4*u
    force = (vdw(u + du) - vdw(u - du))/(2*du)
    return -force*n + 2*resistance(u)/(2 + u)**2


u_end = 1e4
flow = solve_ivp(density_slope, (0.02, u_end), [0.0], method='LSODA',
                 rtol=1e-9, atol=1e-12)
assert flow.success
W_ode = flow.y[0, -1] + 2/u_end
assert abs(W_ode/W - 1) < 1e-4

# deterministic closing under the van der Waals force near contact
h0 = 1e-9
t_contact = 3*h0**2*kT/(A_J*D_rel)


def closing(t, h):
    mobility = 2*h/(3*np.pi*eta*a**2)
    return -mobility*A_J*a/(12*h**2)


path = solve_ivp(closing, (0, 0.75*t_contact), [h0], rtol=1e-9, atol=1e-20)
assert abs(path.y[0, -1]/h0 - 0.5) < 1e-5
push = A_J*a/(12*h0**2)
t_efold = 3*np.pi*eta*a**2/(2*push)
pushed = solve_ivp(lambda t, h: -2*h*push/(3*np.pi*eta*a**2),
                   (0, 5*t_efold), [h0], rtol=1e-9, atol=1e-20)
assert abs(pushed.y[0, -1]/(h0*np.exp(-5)) - 1) < 1e-5

# --- effects left out of the example
slip = 0.3e-9/a


def slip_factor(u, b):
    y = 6*b/u
    return 2/y*((1 + 1/y)*np.log1p(y) - 1)


slip_quad = quad(lambda t: 2*(1 - t)/(1 + 6*0.7*t), 0, 1)[0]
assert abs(slip_quad - slip_factor(1.0, 0.7)) < 1e-9


def slip_resistance(u):
    return resistance(u) + (slip_factor(u, slip) - 1)/(2*u)


W_hs_slip = fuchs(no_potential, 1e-12, slip_resistance)
assert abs(W_hs_slip - fuchs(no_potential, 1e-9, slip_resistance)) < 1e-4
W_slip = fuchs(vdw, 1e-12, slip_resistance)
wave = 100e-9/a
W_ret = fuchs(lambda u: vdw(u)/(1 + 11*u/wave), 1e-12)
eps = 78.4*const.epsilon_0
salt = 10.0
debye = np.sqrt(eps*kT/(2*salt*const.N_A*const.e**2))


def charged(u, volts):
    layer = 2*np.pi*eps*a*volts**2/kT*np.log1p(np.exp(-u*a/debye))
    return vdw(u) + layer


W_10 = fuchs(lambda u: charged(u, 0.010), 1e-12)
W_40 = fuchs(lambda u: charged(u, 0.040), 1e-12)
transient = 2*a/np.sqrt(np.pi*D_rel*half_time)
settle = 4/3*np.pi*a**4*(density - density_water)*const.g/kT
gap_kT = brentq(lambda u: vdw(u) + 1, 1e-3, 10)*a
gap_equiv = brentq(lambda u: hard_sphere_formula(u) - W, 1e-9, 1e3)*a
gap_ten = 2*np.exp(-4*(10 - 9/8*np.log(3)))*a

# --- printed numbers
print(f"radius {a*1e9:.0f} nm; Hamaker constant {A_J*1e21:.0f} zJ")
print(f"temperature {T:.2f} K; viscosity {eta*1e3:.2f} mPa s")
print(f"solids volume fraction {phi:.3f}")
print(f"Hamaker constant / kT: {strength:.2f}")
print(f"number density {number*1e-6:.3e} per cm3")
print(f"relative diffusivity far apart {D_rel*1e4:.3e} cm2/s")
print(f"lubrication coefficient of 1/u (theory 0.5): {lub_coef:.4f}")
for g in (0.01, 0.1, 1.0, 10.0):
    print(f"u={g:g}: G Stokes {1/drag[g]:.4f}, formula "
          f"{1/resistance(g):.4f}")
print(f"largest sampled error of G formula {100*max(errors):.1f} %")
print(f"hard-sphere slope dW/dln(1/u_min): {hs_slope:.4f}")
for gap_nm in (10, 1, 0.3, 0.001, 1e-6):
    print(f"hard spheres, W to reach gap {gap_nm:g} nm: "
          f"{hard_sphere_formula(gap_nm*1e-9/a):.3f}")
print(f"gap at which hard-sphere W is 10: {gap_ten*1e9:.1e} nm")
print(f"hitting test: chain {p_chain:.4f}, logarithm {p_log:.4f}")
for target_nm in (0.1, 1e-3, 1e-6):
    chance = np.log(5)/np.log(5/target_nm)
    flat = (5 - 1)/(5 - target_nm)
    print(f"from 1 nm, reach {target_nm:g} before 5 nm: {chance:.3f}; "
          f"constant D {flat:.3f}")
for ratio in (0.001, 0.01, 0.1, 1.0):
    value = fuchs(lambda u: hamaker(u, ratio), 1e-12)
    print(f"A/kT={ratio:g}: W {value:.3f}, weak formula "
          f"{weak_formula(ratio):.3f}")
print(f"3 kT finite well, slope in ln(1/u_min): {well_slope:.5f}")
print(f"example W with attraction and lubrication: {W:.3f}")
print(f"same W from the flux equation: {W_ode:.3f}")
print(f"W with attraction, no lubrication: {W_no_lub:.3f}")
print(f"gap where attraction equals kT: {gap_kT*1e9:.2f} nm")
print(f"hard-sphere cutoff gap giving the same W: {gap_equiv*1e9:.2f} nm")
print(f"Smoluchowski rate constant {k_smol*1e6:.3e} cm3/s")
print(f"actual rate constant {k_smol/W*1e6:.3e} cm3/s")
print(f"half-time of particle count {half_time*1e3:.1f} ms")
print(f"closing time from 1 nm, no noise: {t_contact*1e9:.1f} ns")
print(f"e-fold time, constant push of 1 nm force: {t_efold*1e9:.1f} ns")
print(f"pair energy at 0.3 nm gap: {vdw(u_mol):.1f} kT")
print(f"pair energy at 2 nm gap (asperities): {vdw(2e-9/a):.1f} kT")
print(f"W with retardation (100 nm wavelength, small-gap factor): {W_ret:.3f}")
print(f"0.3 nm slip: W {W_slip:.3f}; hard spheres {W_hs_slip:.3f}")
print(f"Debye length in 10 mM salt: {debye*1e9:.2f} nm")
print(f"W with 10 mV surface potential: {W_10:.3f}")
print(f"W with 40 mV surface potential (linear form out of range): {W_40:.2e}")
print(f"start-up excess of rate at half-time, constant D, no force: {100*transient:.1f} %")
print(f"settling Peclet number: {settle:.1e}")
for shear in (10.0, 1e6):
    print(f"shear Peclet number at {shear:.0e} per s: "
          f"{shear*a**2/D0:.2e}")
print("all good")
```

Running it gives:

```
radius 50 nm; Hamaker constant 40 zJ
temperature 298.15 K; viscosity 0.89 mPa s
solids volume fraction 0.002
Hamaker constant / kT: 9.72
number density 3.820e+12 per cm3
relative diffusivity far apart 9.815e-08 cm2/s
lubrication coefficient of 1/u (theory 0.5): 0.5062
u=0.01: G Stokes 0.0187, formula 0.0191
u=0.1: G Stokes 0.1349, formula 0.1369
u=1: G Stokes 0.4905, formula 0.4762
u=10: G Stokes 0.8754, formula 0.8743
largest sampled error of G formula 3.0 %
hard-sphere slope dW/dln(1/u_min): 0.2500
hard spheres, W to reach gap 10 nm: 1.647
hard spheres, W to reach gap 1 nm: 2.368
hard spheres, W to reach gap 0.3 nm: 2.682
hard spheres, W to reach gap 0.001 nm: 4.114
hard spheres, W to reach gap 1e-06 nm: 5.841
gap at which hard-sphere W is 10: 6.0e-14 nm
hitting test: chain 0.5000, logarithm 0.5000
from 1 nm, reach 0.1 before 5 nm: 0.411; constant D 0.816
from 1 nm, reach 0.001 before 5 nm: 0.189; constant D 0.800
from 1 nm, reach 1e-06 before 5 nm: 0.104; constant D 0.800
A/kT=0.001: W 3.614, weak formula 3.613
A/kT=0.01: W 3.042, weak formula 3.037
A/kT=0.1: W 2.479, weak formula 2.462
A/kT=1: W 1.929, weak formula 1.886
3 kT finite well, slope in ln(1/u_min): 0.01245
example W with attraction and lubrication: 1.409
same W from the flux equation: 1.409
W with attraction, no lubrication: 0.836
gap where attraction equals kT: 13.60 nm
hard-sphere cutoff gap giving the same W: 17.90 nm
Smoluchowski rate constant 1.233e-11 cm3/s
actual rate constant 8.755e-12 cm3/s
half-time of particle count 59.8 ms
closing time from 1 nm, no noise: 31.5 ns
e-fold time, constant push of 1 nm force: 62.9 ns
pair energy at 0.3 nm gap: -127.3 kT
pair energy at 2 nm gap (asperities): -15.6 kT
W with retardation (100 nm wavelength, small-gap factor): 1.591
0.3 nm slip: W 1.403; hard spheres 2.629
Debye length in 10 mM salt: 3.04 nm
W with 10 mV surface potential: 1.424
W with 40 mV surface potential (linear form out of range): 5.24e+07
start-up excess of rate at half-time, constant D, no force: 7.4 %
settling Peclet number: 1.8e-04
shear Peclet number at 1e+01 per s: 5.09e-03
shear Peclet number at 1e+06 per s: 5.09e+02
all good
```
